\section*{Quantum reflection at an abrupt metal--semiconductor step}

\subsection*{Statement}

An electron of normal speed $v_s$ in the semiconductor reaches a sharp step, beyond which its normal speed in the metal is $v_m$. Its transmission probability is
\begin{equation}
\mathcal T=\frac{4v_sv_m}{(v_s+v_m)^2}. \label{trans}
\end{equation}

The premises are these. The semiconductor has one valley of isotropic mass $m^*$ with two spin states, and its electrons are non-degenerate and thermal. The barrier $\phi$ is the energy from the metal's Fermi level to the band edge at the interface. It does not depend on the temperature $T$. Speeds $v_s$ are counted from that band edge, $v_m$ is the same for all incident electrons, and collisions in the barrier and tunnelling are left out. The saturation current density $J_0$ is the magnitude of the one-way current density at zero bias. With $q$ the elementary charge and $k$ the Boltzmann constant,
\begin{equation}
J_0=AT^2f\,e^{-\phi/kT},\qquad A=\frac{qm^*k^2}{2\pi^2\hbar^3}, \label{current}
\end{equation}
where $f$ is the flux-weighted thermal mean of $\mathcal T$. For thermal speeds far below $v_m$ it tends to
\begin{equation}
f_0=\frac{4}{v_m}\sqrt{\frac{\pi kT}{2m^*}}, \label{low}
\end{equation}
so that $J_0\propto T^{5/2}e^{-\phi/kT}$. The closure
\begin{equation}
\frac1f=\frac1{f_0}+\frac2\pi,\qquad h\equiv\frac f{f_0}=\frac{1}{1+2f_0/\pi}, \label{closure}
\end{equation}
also reproduces the next order in thermal speed over $v_m$.

Two readings $J_1,J_2$ at $T_1<T_2$ determine $v_m$ and $\phi$ through
\begin{equation}
T_2\ln\frac{J_2}{AT_2^2f_2}=T_1\ln\frac{J_1}{AT_1^2f_1}=-\frac{\phi}{k}. \label{inverse}
\end{equation}
The first equality is solved for $v_m$, and the second then gives $\phi$. Let the readings have independent relative standard errors $s$ in current and independent standard errors $u$ in temperature. Then, to first order,
\begin{align}
\sigma_i^2&=s^2+\left(\frac{g_iu}{T_i}\right)^2,\qquad g_i=2+\frac{h_i}{2}+\frac{\phi}{kT_i}, \label{sigma}\\
\frac{\sigma(v_m)}{v_m}&=\frac{\sqrt{T_1^2\sigma_1^2+T_2^2\sigma_2^2}}{D},\qquad D=h_2T_2-h_1T_1, \label{sv}\\
\sigma(\phi)&=\frac{kT_1T_2}{D}\sqrt{h_2^2\sigma_1^2+h_1^2\sigma_2^2}. \label{sphi}
\end{align}

\subsection*{Problem}

A Cu contact on n-Ge is represented by the one-valley model with an assumed mass $m^*=$ 0.5 $m_e$, where $m_e$ is the free-electron mass. The following readings are made for this exercise and rounded as data are.

\begin{center}
\begin{tabular}{cc}
$T$ (K) & $J_0$\\
\hline
120 & 15.7 nA/cm$^2$\\
150 & 10.8 $\mu$A/cm$^2$\\
180 & 925 $\mu$A/cm$^2$
\end{tabular}
\end{center}

The standard errors are $s=$ 1\,\% and $u=$ 0.05 K. Find $v_m$ and $\phi$ from the outer readings, with their errors, and test the result on the middle one.

\subsection*{Solution}

The mass gives $A=$ 60.1 A\,cm$^{-2}$\,K$^{-2}$. Equation \eqref{inverse} with the closure \eqref{closure} then yields

\begin{center}
\begin{tabular}{lcc}
Parameter & Value & Standard error\\
\hline
$v_m$ (km/s) & 1380 & 83\\
$\phi$ (meV) & 310.1 & 0.68
\end{tabular}
\end{center}

The effective relative errors from \eqref{sigma} are $\sigma_1=$ 1.68\,\% and $\sigma_2=$ 1.18\,\%. The relative error of $v_m$ is 6.0\,\%, larger than either, because $v_m$ comes from a difference between two temperatures.

At 150 K the inferred parameters give $f_0=$ 0.245 and $f=$ 0.212. The prefactor $AT^2f$ has the local exponent $2+h/2=$ 2.43 in $T$, below the limiting value $5/2$. The predicted current density is 10.9 $\mu$A/cm$^2$. It differs from the middle reading by 0.83\,\%, less than that reading's effective standard error of 1.3\,\%.

The assumed mass enters separately. To first order,
\begin{equation}
\frac{d\ln v_m}{d\ln m^*}=\frac{T_2-T_1}{D}-\frac12, \label{mass}
\end{equation}
which equals 0.739 here. The tabulated errors hold at fixed $m^*$.

\subsection*{Proofs}

\paragraph{Transmission.} Let the wave be $e^{ik_sz}+\rho e^{-ik_sz}$ in the semiconductor and $te^{ik_mz}$ in the metal. Continuity of $\psi$ and of $(1/m)\,d\psi/dz$, with the mass of each side, gives
\begin{equation}
1+\rho=t,\qquad v_s(1-\rho)=v_mt .
\end{equation}
Hence $t=2v_s/(v_s+v_m)$. The ratio of transmitted to incident flux, $(v_m/v_s)t^2$, is \eqref{trans}.

\paragraph{Current.} The states have density $1/(4\pi^3)$ in wave-vector space, spin included, and occupation $e^{-(\phi+E)/kT}$, where $E$ is the kinetic energy at the interface. The integral over the two parallel components gives $2\pi m^*kT/\hbar^2$. The normal integral of $v_s\mathcal T$ gives $(kT/\hbar)f$, where
\begin{equation}
f=\frac{\int_0^\infty \mathcal T\,v_s e^{-m^*v_s^2/2kT}\,dv_s}{\int_0^\infty v_s e^{-m^*v_s^2/2kT}\,dv_s}. \label{mean}
\end{equation}
The product, multiplied by $q/(4\pi^3)$ and $e^{-\phi/kT}$, is \eqref{current}.

\paragraph{Low speeds and closure.} Put $x=v_s\sqrt{m^*/2kT}$ and $a=\sqrt{2kT/m^*}/v_m$. Then
\begin{equation}
f=\int_0^\infty\frac{4ax}{(1+ax)^2}\,2x\,e^{-x^2}dx=2\sqrt\pi\,a-8a^2+O(a^3).
\end{equation}
The order of the remainder follows from $0\le(1+y)^{-2}-1+2y\le3y^2$ for $y\ge0$. The first term is $f_0$, which proves \eqref{low}. Inverting the two terms gives $1/f=1/f_0+2/\pi+O(a)$, which is the closure.

With the inferred $v_m$, the closure exceeds the integral by 0.20\,\% at $T_1$ and by 0.30\,\% at $T_2$. If $d_i$ is the logarithm of the integral over the closure, replacing the closure by the integral changes $\ln v_m$ by $(T_2d_2-T_1d_1)/D$ to first order. This lowers $v_m$ by 0.60\,\%, less than its standard error.

\paragraph{Uniqueness.} Since $f_0\propto\sqrt T$,
\begin{equation}
\frac{d(hT)}{dT}=\frac{1+f_0/\pi}{(1+2f_0/\pi)^2}>0,
\end{equation}
so $D>0$. The left side of the first equality in \eqref{inverse} minus its right side has derivative $D$ with respect to $\ln v_m$. It therefore has at most one root.

\paragraph{Errors.} From \eqref{closure}, $d\ln f=h\,d\ln f_0$. The differential of \eqref{current} at fixed $m^*$ is therefore
\begin{equation}
\varepsilon_i\equiv d\ln J_i-g_i\frac{dT_i}{T_i}=-h_i\,d\ln v_m-\frac{d\phi}{kT_i}.
\end{equation}
Solving the two equations gives
\begin{equation}
d\ln v_m=-\frac{T_2\varepsilon_2-T_1\varepsilon_1}{D},\qquad
d\phi=\frac{kT_1T_2}{D}\,(h_1\varepsilon_2-h_2\varepsilon_1).
\end{equation}
Independent errors add in squares, which proves \eqref{sigma}--\eqref{sphi}. A change of mass at fixed readings acts as $\varepsilon_i=-(1-h_i/2)\,d\ln m^*$, because $A\propto m^*$ and $f_0\propto (m^*)^{-1/2}$. Inserting this in $d\ln v_m$ gives \eqref{mass}.